# Why an imaginary energy inside the device breaks current conservation: a program that tests the result

```python
"""
Result under test: a finite imaginary energy i*eta on the device sites, with
filling from the contacts only, gives terminal currents (positive inward) with
    J_L + J_R = e * (2 eta / hbar) * N,   N = electrons held in the device.
G: retarded Green's function; Gamma: contact broadening; A = i(G - G^dagger);
Gn: electron correlation function, G (sum of filling*Gamma) G^dagger.
Diode model: effective-mass chain, energies in eV, lengths in nm; filling is
replaced by a sheet supply function (transverse motion and spin summed).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# ---------- general device: random complex Hamiltonian and contacts ----------
rng = np.random.default_rng(4)


def random_complex(rows, cols):
    return rng.normal(size=(rows, cols)) + 1j * rng.normal(size=(rows, cols))


size = 6
raw = random_complex(size, size)
ham = (raw + raw.conj().T) / 2
wl, wr = random_complex(size, 2), random_complex(size, 2)
gam_l, gam_r = wl @ wl.conj().T / 4, wr @ wr.conj().T / 4


def general_device(eta, fill_l, fill_r, fill_eta=0.0):
    g = np.linalg.inv((0.3 + 1j * eta) * np.eye(size) - ham
                      + 0.5j * (gam_l + gam_r))
    gd = g.conj().T
    spectral = 1j * (g - gd)
    inflow = fill_l * gam_l + fill_r * gam_r + 2 * eta * fill_eta * np.eye(size)
    gn = g @ inflow @ gd
    cur_l = np.trace(gam_l @ (fill_l * spectral - gn)).real
    cur_r = np.trace(gam_r @ (fill_r * spectral - gn)).real
    t_lr = np.trace(gam_l @ g @ gam_r @ gd).real
    t_rl = np.trace(gam_r @ g @ gam_l @ gd).real
    return g, spectral, gn, cur_l, cur_r, t_lr, t_rl


g, spectral, gn, il, ir, t_lr, t_rl = general_device(0.2, 0.9, 0.3)
full_width = gam_l + gam_r + 0.4 * np.eye(size)
assert np.allclose(spectral, g @ full_width @ g.conj().T)
assert np.allclose(spectral, g.conj().T @ full_width @ g)
assert np.isclose(il + ir, 0.4 * np.trace(gn).real, rtol=1e-10)
assert il + ir > 1e-3 and abs(t_lr - t_rl) > 1e-5
clean = general_device(0.0, 0.9, 0.3)
assert abs(clean[3] + clean[4]) < 1e-10 and abs(clean[5] - clean[6]) < 1e-10
empty = general_device(0.2, 0.6, 0.6)
filled = general_device(0.2, 0.6, 0.6, 0.6)
assert empty[3] > 0 and empty[4] > 0
assert abs(filled[3]) < 1e-10 and abs(filled[4]) < 1e-10
print(f"random device: T_LR = {t_lr:.5f}, T_RL = {t_rl:.5f} (eta > 0)")

# ---------- explicit side chains: scattering waves, no self-energy ----------
sites, side_len, k = 5, 3, 1.1
energy = -2 * np.cos(k)
t_side, t_couple = 1.3, 0.4
eta_side = t_couple**2 / t_side
onsite = np.array([0.2, -0.3, 0.5, 0.1, -0.2])
total = sites + 2 + sites * side_len
wave = np.zeros((total, total), complex)
for i in range(sites + 2):
    wave[i, i] = energy - (onsite[i - 1] if 1 <= i <= sites else 0)
    if i < sites + 1:
        wave[i, i + 1] = wave[i + 1, i] = 1
wave[0, 0] += np.exp(1j * k)
wave[sites + 1, sites + 1] += np.exp(1j * k)
ends = []
for i in range(1, sites + 1):
    previous, hop_now = i, t_couple
    for n in range(side_len):
        here = sites + 2 + (i - 1) * side_len + n
        wave[previous, here] = wave[here, previous] = hop_now
        previous, hop_now = here, t_side
    wave[previous, previous] = t_side * 1j   # outgoing wave at band centre
    ends.append(previous)
source = np.zeros(total, complex)
source[0] = 2j * np.sin(k)
psi = np.linalg.solve(wave, source)
reflect, transmit = abs(psi[0] - 1)**2, abs(psi[sites + 1])**2
side_flux = t_side * np.sum(abs(psi[ends])**2) / np.sin(k)
chain = np.diag(onsite) - np.eye(sites, k=1) - np.eye(sites, k=-1)
inverse = (energy + 1j * eta_side) * np.eye(sites) - chain
inverse[0, 0] += np.exp(1j * k)
inverse[-1, -1] += np.exp(1j * k)
gc = np.linalg.inv(inverse)
gam = 2 * np.sin(k)
absorbed = 2 * eta_side * gam * np.sum(abs(gc[:, 0])**2)
assert np.isclose(side_flux, absorbed, rtol=1e-9)
assert np.isclose(transmit, gam**2 * abs(gc[-1, 0])**2, rtol=1e-9)
assert np.isclose(1 - reflect, -2 * gam * gc[0, 0].imag
                  - gam**2 * abs(gc[0, 0])**2, rtol=1e-9)
assert np.isclose(reflect + transmit + side_flux, 1, atol=1e-10)
print(f"side chains: eta = {eta_side:.4f} (units of chain hopping)")
print(f"  reflected {reflect:.4f}, transmitted {transmit:.4f}, "
      f"into side chains {side_flux:.4f}, eta formula {absorbed:.4f}")

# ---------- one level, filled left contact, empty right contact ----------
gl, gr, eta1 = 1.0, 2.0, 0.3


def level_green(e):
    return 1 / (e + 1j * eta1 + 0.5j * (gl + gr))


in_left = quad(lambda e: -2 * gl * level_green(e).imag
               - gl**2 * abs(level_green(e))**2, -np.inf, np.inf)[0]
out_right = quad(lambda e: gl * gr * abs(level_green(e))**2,
                 -np.inf, np.inf)[0]
fraction = 1 - out_right / in_left
assert np.isclose(fraction, 2 * eta1 / (gr + 2 * eta1), rtol=1e-6)
print(f"single level: Gamma_L {gl}, Gamma_R {gr}, eta {eta1} (same unit): "
      f"lost fraction {fraction:.4f}")

# ---------- resonant tunnelling diode ----------
mass, barrier_ev, barrier_nm, well_nm = 0.067, 0.30, 4.0, 5.0
mu_left, bias, temperature = 0.05, 0.10, 300.0
kt = sc.k * temperature / sc.e
kinetic = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
dos = mass * sc.m_e * sc.e / (np.pi * sc.hbar**2)   # per m2 per eV
to_kacm2 = sc.e**2 / sc.h * 1e-7


def build(volt, step=0.25, spacer=2.0, mass_barrier=mass):
    active = 2 * barrier_nm + well_nm
    count = int(round((active + 2 * spacer) / step))
    x = (np.arange(count) + 0.5) * step - spacer
    in_well = (x > barrier_nm) & (x < barrier_nm + well_nm)
    in_barrier = (x > 0) & (x < active) & ~in_well
    potential = barrier_ev * in_barrier - volt * np.clip(x / active, 0, 1)
    inv_mass = np.where(in_barrier, 1 / mass_barrier, 1 / mass)
    inv_mass = np.concatenate(([1 / mass], inv_mass, [1 / mass]))
    hop = kinetic / step**2 * (inv_mass[1:] + inv_mass[:-1]) / 2
    return dict(volt=volt, hop=hop, diag=potential + hop[1:] + hop[:-1],
                well=in_well, lead_hop=kinetic / (mass * step**2))


def lead_sigma(z, edge, hop):
    c = 1 - (complex(z) - edge) / (2 * hop)
    return -hop * (c + 1j * np.sqrt(1 - c * c))


def diagonal_and_widths(dev, e, eta, eta_lead):
    s_l = lead_sigma(e + 1j * eta_lead, 0.0, dev["lead_hop"])
    s_r = lead_sigma(e + 1j * eta_lead, -dev["volt"], dev["lead_hop"])
    d = e + 1j * eta - dev["diag"].astype(complex)
    d[0] -= s_l
    d[-1] -= s_r
    return d, -2 * s_l.imag, -2 * s_r.imag


def end_columns(dev, e, eta=0.0, eta_lead=0.0):
    d, width_l, width_r = diagonal_and_widths(dev, e, eta, eta_lead)
    band = np.zeros((3, len(d)), complex)
    band[0, 1:] = band[2, :-1] = dev["hop"][1:-1]
    band[1] = d
    rhs = np.zeros((len(d), 2), complex)
    rhs[0, 0] = rhs[-1, 1] = 1
    return solve_banded((1, 1), band, rhs), width_l, width_r


def transmission(dev, e):
    cols, width_l, width_r = end_columns(dev, e)
    return width_l * width_r * abs(cols[-1, 0])**2


def resonance(dev):
    scan = np.arange(0.002, 0.15, 0.00025)
    guess = scan[np.argmax([transmission(dev, e) for e in scan])]
    best = minimize_scalar(lambda e: -transmission(dev, e), method="bounded",
                           bounds=(guess - 5e-4, guess + 5e-4),
                           options=dict(xatol=1e-9))
    peak, top = best.x, -best.fun

    def half(e):
        return transmission(dev, e) - top / 2
    low = brentq(half, max(peak - 0.02, 1e-4), peak)
    high = brentq(half, peak, peak + 0.02)
    return peak, high - low, top


def energy_nodes(dev, peak, order):
    near = peak + 1e-3 * np.array([-30, -10, -4, -1.5, 0, 1.5, 4, 10, 30])
    edges = np.concatenate(([-dev["volt"], -dev["volt"] + 0.002, 0, 0.002],
                            near[near > 0.002],
                            [0.15, 0.2, 0.25, 0.3, 0.35, 0.45, 0.6]))
    edges = np.unique(edges)
    p, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * p).ravel(),
            (half[:, None] * w).ravel())


def supplies(dev, e):
    return (dos * kt * np.logaddexp(0, (mu_left - e) / kt),
            dos * kt * np.logaddexp(0, (mu_left - dev["volt"] - e) / kt))


def currents(dev, peak, eta, eta_lead=0.0, order=32):
    """Terminal currents, bond currents (kA/cm2), site sheet density (cm^-2)."""
    j_l = j_r = 0.0
    bond, density = 0.0, 0.0
    for e, w in zip(*energy_nodes(dev, peak, order)):
        cols, width_l, width_r = end_columns(dev, e, eta, eta_lead)
        sup_l, sup_r = supplies(dev, e)
        weight = np.array([sup_l * width_l, sup_r * width_r])
        n = abs(cols)**2 @ weight
        j_l += w * width_l * (-2 * sup_l * cols[0, 0].imag - n[0])
        j_r += w * width_r * (-2 * sup_r * cols[-1, 1].imag - n[-1])
        coherence = (cols[:-1] * cols[1:].conj()) @ weight
        bond = bond + w * 2 * (-dev["hop"][1:-1] * coherence).imag
        density = density + w * n / (2 * np.pi)
    return j_l * to_kacm2, j_r * to_kacm2, bond * to_kacm2, density * 1e-4


def loss_from_charge(eta, density):
    return sc.e * (2 * eta * sc.e / sc.hbar) * density * 1e-3


def probe_currents(dev, peak, eta, order=32):
    """Each site refilled so that its own probe carries no net current."""
    j_l = j_r = 0.0
    for e, w in zip(*energy_nodes(dev, peak, order)):
        d, width_l, width_r = diagonal_and_widths(dev, e, eta, 0.0)
        off = dev["hop"][1:-1]
        green = np.linalg.inv(np.diag(d) + np.diag(off, 1) + np.diag(off, -1))
        sup_l, sup_r = supplies(dev, e)
        square = abs(green)**2
        a_diag = -2 * green.diagonal().imag
        src = square[:, 0] * width_l * sup_l + square[:, -1] * width_r * sup_r
        fill = np.linalg.solve(np.diag(a_diag) - 2 * eta * square, src)
        n = src + 2 * eta * square @ fill
        j_l += w * width_l * (sup_l * a_diag[0] - n[0])
        j_r += w * width_r * (sup_r * a_diag[-1] - n[-1])
    return j_l * to_kacm2, j_r * to_kacm2


dev = build(bias)
peak, fwhm, top = resonance(dev)
print(f"diode inputs: mass {mass} m_e, barriers {barrier_nm} nm of "
      f"{barrier_ev} eV, well {well_nm} nm, spacers 2.0 nm")
print(f"  mu_L {mu_left*1e3:.0f} meV above emitter edge, bias {bias} V, "
      f"{temperature:.0f} K, grid 0.25 nm")
print(f"resonance {peak*1e3:.2f} meV, width (FWHM) {fwhm*1e3:.3f} meV, "
      f"peak transmission {top:.3f}")
j0_l, j0_r, _, _ = currents(dev, peak, 0.0)
assert abs(j0_l + j0_r) < 1e-7 * abs(j0_l)
print(f"eta = 0: J_L = {j0_l:.3f} kA/cm2, J_L + J_R = {j0_l+j0_r:.1e} kA/cm2")
lead_l, lead_r, _, _ = currents(dev, peak, 0.0, eta_lead=1e-4)
assert abs(lead_l + lead_r) < 1e-7 * abs(lead_l)
print(f"eta = 0.1 meV in contacts only: J_L = {lead_l:.3f} kA/cm2, "
      f"J_L + J_R = {lead_l+lead_r:.1e} kA/cm2")

print("eta in device (meV) | J_L in | J_R out | mismatch (kA/cm2) | % of J_L")
gaps = {}
for eta in (1e-6, 1e-5, 1e-4, 1e-3):
    j_l, j_r, bond, density = currents(dev, peak, eta)
    loss = loss_from_charge(eta, density)
    assert np.isclose(j_l + j_r, loss.sum(), rtol=1e-5)
    flow = np.concatenate(([j_l], bond, [-j_r]))
    assert np.allclose(-np.diff(flow), loss, atol=1e-7 * abs(j_l))
    gaps[eta] = j_l + j_r
    print(f"  {eta*1e3:7.3f} | {j_l:.3f} | {-j_r:.3f} | {j_l+j_r:.4f} | "
          f"{100*(j_l+j_r)/j_l:.3f}")
    if eta == 1e-4:
        main = (j_l, j_r, density, loss)
assert abs(gaps[1e-5] / gaps[1e-6] / 10 - 1) < 0.05

eta = 1e-4
j_l, j_r, density, loss = main
well_density = density[dev["well"]].sum()
print(f"for eta = 0.1 meV: loss rate 2 eta/hbar = {2*eta*sc.e/sc.hbar:.4e} 1/s,"
      f" lifetime {sc.hbar/(2*eta*sc.e)*1e12:.3f} ps")
print(f"  sheet density {density.sum():.4e} cm^-2, in well "
      f"{well_density:.4e} cm^-2")
print(f"  e(2 eta/hbar)n = {loss.sum():.4f} kA/cm2, share lost in well "
      f"{100*loss[dev['well']].sum()/loss.sum():.1f} %")
p_l, p_r = probe_currents(dev, peak, eta)
assert abs(p_l + p_r) < 1e-5 * abs(p_l)
assert abs(p_l - j0_l) < abs(-j_r - j0_l)
print(f"  with local refilling: J_L = {p_l:.3f}, J_R out = {-p_r:.3f} kA/cm2")

flat = build(0.0)
flat_peak = resonance(flat)[0]
z_l, z_r, _, z_density = currents(flat, flat_peak, eta)
assert z_l > 0 and z_r > 0
assert np.isclose(z_l + z_r, loss_from_charge(eta, z_density).sum(), rtol=1e-5)
print(f"  zero bias: false inward currents J_L = {z_l:.3f}, "
      f"J_R = {z_r:.3f} kA/cm2")

long_dev = build(bias, spacer=10.0)
long_0 = currents(long_dev, peak, 0.0)[0]
long_l, long_r, _, _ = currents(long_dev, peak, eta)
assert np.isclose(long_0, j0_l, rtol=1e-6)
assert long_l + long_r > j_l + j_r
print(f"  10 nm spacers: eta=0 current {long_0:.3f}, mismatch "
      f"{long_l+long_r:.3f} kA/cm2")

# ---------- numerical convergence ----------
fine = build(bias, step=0.125)
fine_peak = resonance(fine)[0]
f_l, f_r, _, _ = currents(fine, fine_peak, eta)
q_l, q_r, _, _ = currents(dev, peak, eta, order=64)
grid_shift = (f_l + f_r) / (j_l + j_r) - 1
quad_shift = (q_l + q_r) / (j_l + j_r) - 1
assert abs(grid_shift) < 0.05 and abs(f_l / j_l - 1) < 0.05
assert abs(quad_shift) < 1e-3
print(f"grid 0.25 -> 0.125 nm: J_L shifts {100*(f_l/j_l-1):.3f} %, "
      f"mismatch {100*grid_shift:.3f} %")
print(f"energy nodes doubled: mismatch shifts {100*quad_shift:.5f} %")

# ---------- size of neglected effects (rough material inputs) ----------
frohlich, phonon_ev, gap_ev, permittivity = 0.07, 0.036, 1.42, 12.9
heavy_mass = 0.092
phonons = 1 / np.expm1(phonon_ev / kt)
absorb = 2 * frohlich * phonon_ev * phonons
print(f"rough inputs: Frohlich coupling {frohlich}, phonon "
      f"{phonon_ev*1e3:.0f} meV, gap {gap_ev} eV, permittivity {permittivity}")
print(f"phonon absorption broadening about {absorb*1e3:.2f} meV "
      f"(bulk, slow electron)")
heavy = build(bias, mass_barrier=heavy_mass)
heavy_peak, heavy_fwhm, _ = resonance(heavy)
heavy_j = currents(heavy, heavy_peak, 0.0)[0]
print(f"barrier mass {heavy_mass}: resonance {heavy_peak*1e3:.2f} meV, width "
      f"{heavy_fwhm*1e3:.3f} meV, eta=0 current {heavy_j:.3f} kA/cm2")
well_energy = peak + bias / 2
nonparabolic = (1 - mass)**2 / gap_ev * well_energy**2
print(f"nonparabolic lowering if the well were infinite: about {nonparabolic*1e3:.1f} meV")
arm = (barrier_nm + well_nm / 2) * 1e-9
charge_shift = (sc.e * well_density * 1e4 * arm
                / (2 * permittivity * sc.epsilon_0))
print(f"well charge (thin sheet, with eta loss) raises the level by about {charge_shift*1e3:.1f} meV")
field = bias / ((2 * barrier_nm + well_nm) * 1e-7) * 1e-6
print(f"field across barriers and well {field:.4f} MV/cm")
print("all good")
```

Output:

```
random device: T_LR = 0.47283, T_RL = 0.62439 (eta > 0)
side chains: eta = 0.1231 (units of chain hopping)
  reflected 0.1710, transmitted 0.4003, into side chains 0.4287, eta formula 0.4287
single level: Gamma_L 1.0, Gamma_R 2.0, eta 0.3 (same unit): lost fraction 0.2308
diode inputs: mass 0.067 m_e, barriers 4.0 nm of 0.3 eV, well 5.0 nm, spacers 2.0 nm
  mu_L 50 meV above emitter edge, bias 0.1 V, 300 K, grid 0.25 nm
resonance 38.37 meV, width (FWHM) 1.589 meV, peak transmission 0.628
eta = 0: J_L = 40.242 kA/cm2, J_L + J_R = -2.1e-13 kA/cm2
eta = 0.1 meV in contacts only: J_L = 40.202 kA/cm2, J_L + J_R = 2.1e-13 kA/cm2
eta in device (meV) | J_L in | J_R out | mismatch (kA/cm2) | % of J_L
    0.001 | 40.299 | 40.137 | 0.1619 | 0.402
    0.010 | 40.814 | 39.203 | 1.6108 | 3.947
    0.100 | 45.809 | 30.461 | 15.3482 | 33.505
    1.000 | 88.975 | -30.049 | 119.0244 | 133.772
for eta = 0.1 meV: loss rate 2 eta/hbar = 3.0385e+11 1/s, lifetime 3.291 ps
  sheet density 3.1527e+11 cm^-2, in well 1.1723e+11 cm^-2
  e(2 eta/hbar)n = 15.3482 kA/cm2, share lost in well 37.2 %
  with local refilling: J_L = 40.165, J_R out = 40.165 kA/cm2
  zero bias: false inward currents J_L = 7.526, J_R = 7.526 kA/cm2
  10 nm spacers: eta=0 current 40.242, mismatch 101.139 kA/cm2
grid 0.25 -> 0.125 nm: J_L shifts -0.528 %, mismatch -0.393 %
energy nodes doubled: mismatch shifts -0.00000 %
rough inputs: Frohlich coupling 0.07, phonon 36 meV, gap 1.42 eV, permittivity 12.9
phonon absorption broadening about 1.67 meV (bulk, slow electron)
barrier mass 0.092: resonance 30.94 meV, width 0.639 meV, eta=0 current 18.391 kA/cm2
nonparabolic lowering if the well were infinite: about 4.8 meV
well charge (thin sheet, with eta loss) raises the level by about 5.3 meV
field across barriers and well 0.0769 MV/cm
all good
```
